# Why molten silver spits oxygen as it freezes: a program that tests the result

```python
# Result under test: silver saturated with oxygen in air expels O2 on freezing
# because the solid dissolves much less oxygen than the liquid.
# Symbols: x = O atoms per Ag atom; K = x at 1 atm O2; k = K_solid/K_liquid;
# f = frozen fraction; p = O2 pressure (atm); P = pressure on the melt (atm).
# Material inputs are rough rounded values in the regime of silver.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, fsolve
from scipy.special import gammaln, erf, erfc

kB = const.k / const.e                 # eV/K
atm = const.atm                        # Pa
T_melt, latent = 1235.0, 0.12          # K, eV per atom
K_liq, K_sol = 0.020, 0.0005           # O per Ag at 1 atm O2
h_liq, h_sol = -0.15, 0.50             # heat of solution, eV per O atom
p_air, P_out = 0.21, 1.0               # atm
density, molar_mass = 9300.0, 0.10787  # kg/m3, kg/mol
shrinkage = 0.05                       # volume fraction lost on freezing
depth, radius, skin = 0.010, 0.010, 0.001   # m
freeze_time = 10.0                     # s
D_liq, D_sol = 1e-8, 3e-9              # m2/s
rim_strength = 1e6                     # Pa
surface_tension, pocket = 0.9, 20e-6   # N/m, m
k = K_sol / K_liq
x_start = K_liq * np.sqrt(p_air)
molar_volume = molar_mass / density

# --- Square-root law: explicit count of atoms shared by gas and metal sites
def shared_atoms(total, sites=100000, gas_weight=1e7):
    molecules = np.arange(total // 2 + 1)
    atoms = total - 2 * molecules
    logw = (molecules * np.log(gas_weight) - gammaln(molecules + 1)
            + gammaln(sites + 1) - gammaln(atoms + 1)
            - gammaln(sites - atoms + 1))
    w = np.exp(logw - logw.max())
    w /= w.sum()
    return w @ molecules, w @ atoms

gas_a, diss_a = shared_atoms(2000)
gas_b, diss_b = shared_atoms(12000)
sieverts_power = np.log(diss_b / diss_a) / np.log(gas_b / gas_a)
assert abs(sieverts_power - 0.5) < 0.02   # finite filling of the sites
assert abs(diss_a / (1e5 * np.sqrt(gas_a / 1e7)) - 1) < 0.03

# --- Change of solubility with temperature
def solubility_factor(heat, T):
    return np.exp(-heat / kB * (1 / T - 1 / T_melt))

T_hot = 1300.0
integral = quad(lambda T: h_liq / (kB * T**2), T_melt, T_hot)[0]
hot_factor = solubility_factor(h_liq, T_hot)
assert abs(np.exp(integral) / hot_factor - 1) < 1e-8
assert hot_factor < 1                    # cooling the liquid raises solubility

# --- Freezing point: common tangent of two free-energy curves
g_liq = -kB * T_melt * np.log(K_liq)
g_sol = -kB * T_melt * np.log(K_sol)

def free_energy(x, T, solid):
    mix = kB * T * (x * np.log(x) + (1 - x) * np.log(1 - x))
    if solid:
        return mix + x * g_sol - (1 - x) * latent * (1 - T / T_melt)
    return mix + x * g_liq

def tangent(x, T, solid):
    dx = 1e-3 * x
    slope = (free_energy(x + dx, T, solid)
             - free_energy(x - dx, T, solid)) / (2 * dx)
    return slope, free_energy(x, T, solid) - x * slope

def tangent_mismatch(unknown, x_l):
    T, x_s = unknown[0] * T_melt, np.exp(unknown[1])
    a, b = tangent(x_s, T, True), tangent(x_l, T, False)
    return [a[0] - b[0], 100 * (a[1] - b[1])]

def depression(x_l):
    return kB * T_melt**2 * (1 - k) * x_l / latent

for x_l in (x_start, K_liq):
    root = fsolve(tangent_mismatch, [0.99, np.log(k * x_l)], args=(x_l,))
    assert abs((1 - root[0]) * T_melt / depression(x_l) - 1) < 0.04

# --- Stepwise freezing of a mixed liquid, solid composition left unchanged
# No oxygen escapes through the surface before bubbles form, and the liquid
# bears the full outside pressure.
def freeze(ratio, trigger, after, steps=200000):
    x, gas, first, onset = x_start, 0.0, 0.0, None
    df = 1.0 / steps
    for i in range(steps - 1):
        left = 1 - i * df
        x = x * (left - ratio * df) / (left - df)
        limit = K_liq * np.sqrt(trigger if onset is None else after)
        if x > limit * (1 + 1e-12):
            new_x = K_liq * np.sqrt(after)
            released = 0.5 * (x - new_x) * (left - df)
            if onset is None:
                onset, first = (i + 1) * df, released
            gas += released
            x = new_x
    return onset, first, gas

def onset_mixed(P):
    return 1 - np.sqrt(P / p_air)**(-1 / (1 - k))

f_open = onset_mixed(P_out)
gas_open = 0.5 * (1 - k) * K_liq * np.sqrt(P_out) * (1 - f_open)
sim_onset, _, sim_gas = freeze(k, P_out, P_out)
assert abs(sim_onset - f_open) < 1e-4
assert abs(sim_gas / gas_open - 1) < 1e-3
control = freeze(1.0, P_out, P_out)
assert control[0] is None and control[2] == 0   # no solubility drop, no gas

# --- Equilibrated solid: oxygen balance along the freezing path
f_equil = (1 - np.sqrt(p_air / P_out)) / (1 - k)
balance_root = brentq(lambda f: f * K_sol + (1 - f) * K_liq - x_start, 0, 1)
assert abs(balance_root - f_equil) < 1e-10
gas_equil = 0.5 * (1 - k) * K_liq * (1 - f_equil)
assert abs(gas_equil / (0.5 * (x_start - K_sol)) - 1) < 1e-10
k_limit = np.sqrt(p_air / P_out)

def highest_pressure(ratio):
    return max(brentq(lambda p: (f * ratio + 1 - f) * K_liq * np.sqrt(p)
                      - x_start, 0, 1e4) for f in np.linspace(0, 1, 21))

assert highest_pressure(0.95 * k_limit) > P_out
assert highest_pressure(1.05 * k_limit) < P_out

# --- Mixed liquid: skin shears at its rim, pressure falls, liquid sheds gas
# Bending, which can break the skin at a lower pressure, is left out. So is the
# extra freezing, with more gas, as oxygen loss raises the freezing point.
lid_pressure = 2 * skin * rim_strength / radius
P_burst = P_out + lid_pressure / atm
f_burst = onset_mixed(P_burst)
gas_burst = 0.5 * (1 - f_burst) * K_liq * (np.sqrt(P_burst) - np.sqrt(P_out))
gas_total = gas_burst + 0.5 * (1 - k) * K_liq * (1 - f_burst)
burst_sim = freeze(k, P_burst, P_out)
assert abs(burst_sim[0] - f_burst) < 1e-4
assert abs(burst_sim[1] / gas_burst - 1) < 1e-3
assert abs(burst_sim[2] / gas_total - 1) < 1e-3

speed = np.sqrt(2 * lid_pressure / density)
slug = 0.005
def leaves_tube(t, y):
    return y[0] - slug
leaves_tube.terminal = True
motion = solve_ivp(lambda t, y: [y[1], lid_pressure / (density * slug)],
                   (0, 1), [0, 0], events=leaves_tube, rtol=1e-9, atol=1e-12)
assert abs(motion.y_events[0][0][1] / speed - 1) < 1e-5

# --- Gas volumes and rigid closed shell
# The shell balance takes all metal as solid, though oxygen at the resulting
# pressure would keep some of it liquid at T_melt; it is a formal scale only.
def volume_ratio(gas):
    return gas * const.R * T_melt / (P_out * atm * molar_volume)

cavity = shrinkage * molar_volume * atm / (const.R * T_melt)
shell_p = brentq(lambda p: K_sol * np.sqrt(p) + 2 * cavity * p - x_start,
                 0, 1e4)
quadratic = ((-K_sol + np.sqrt(K_sol**2 + 8 * cavity * x_start))
             / (4 * cavity))**2
assert abs(shell_p / quadratic - 1) < 1e-8
shell_stress = (shell_p - P_out) * atm * radius / (2 * skin)
stored_share = cavity * f_burst * P_burst / gas_total
assert stored_share < 0.02       # little gas fits in the cavity before bursting

# --- Unstirred liquid: oxygen piled up ahead of a flat moving front
# Length unit D/v, time unit D/v^2, concentration unit x_start.
def front_grid(ratio, n=600, length=12.0):
    dz = length / n
    A, source = np.zeros((n, n)), np.zeros(n)
    for j in range(n - 1):
        here, there = 1 / dz - 0.5, -1 / dz - 0.5
        A[j, j] -= here / dz
        A[j, j + 1] -= there / dz
        A[j + 1, j] += here / dz
        A[j + 1, j + 1] += there / dz
    edge = 1 / (1 - (1 - ratio) * dz / 2)
    A[0, 0] -= ratio * edge / dz
    A[-1, -1] -= 2 / dz**2
    source[-1] = (2 / dz + 1) / dz
    return A, source, edge, dz

A, source, edge, dz = front_grid(k)
steady = np.linalg.solve(A, -source)
z = (np.arange(len(steady)) + 0.5) * dz
profile = 1 + (1 - k) / k * np.exp(-z)
assert np.max(np.abs(steady - profile)) < 0.01 / k
enrichment = np.sqrt(P_out / p_air)
dt, now, y = 0.001, 0.0, np.ones(len(steady))
advance = np.linalg.inv(np.eye(len(y)) - dt * A)
interface = 1.0
while interface < enrichment and now < 5:
    previous = interface
    y = advance @ (y + dt * source)
    now += dt
    interface = edge * y[0]
assert interface >= enrichment
reach = now - dt * (interface - enrichment) / (interface - previous)
u = np.sqrt(reach) / 2
closed_form = (1 + erf(u) + (2 * k - 1) * np.exp(-k * (1 - k) * reach)
               * erfc((2 * k - 1) * u)) / (2 * k)
assert abs(closed_form / enrichment - 1) < 0.01
front_speed = depth / freeze_time
layer = D_liq / front_speed
early_thickness = reach * layer

# --- Leakage through the skin, and escape from an open stagnant melt
n = 60
d = 1 / (n + 1)
lap = (np.diag(-2 * np.ones(n)) + np.diag(np.ones(n - 1), 1)
       + np.diag(np.ones(n - 1), -1)) / d**2
feed = np.zeros(n)
feed[-1] = 1 / d**2
skin_time = D_sol * freeze_time / skin**2
step = skin_time / 50
advance = np.linalg.inv(np.eye(n) - step * lap)
c, passed = np.zeros(n), 0.0
for i in range(int(2 / step)):
    c = advance @ (c + step * feed)
    if i < 50:
        passed += step * c[0] / d
assert passed < skin_time               # steady flow overstates early leakage
assert abs(c[0] / d - 1) < 0.01         # steady flow is reached later
leak = (D_sol * k * (np.sqrt(P_burst / p_air) - 1) * freeze_time
        / (skin * depth))

escape_time = 4 * depth**2 / (np.pi**2 * D_liq)
n = 200
d = depth / n
lap = (np.diag(-2 * np.ones(n)) + np.diag(np.ones(n - 1), 1)
       + np.diag(np.ones(n - 1), -1)) / d**2
lap[0, 0] = -1 / d**2                    # closed bottom
lap[-1, -1] = -3 / d**2                  # fixed value at the free surface
slowest = -np.linalg.eigvalsh(lap).max() * D_liq
assert abs(slowest * escape_time - 1) < 0.01

# --- Other neglected effects
capillary = 2 * surface_tension / pocket / atm
weight = density * const.g * depth / atm
T_bubble = T_melt - depression(K_liq)
drift_liq = solubility_factor(h_liq, T_bubble) - 1
drift_k = solubility_factor(h_sol - h_liq, T_bubble) - 1
metal_cm3 = np.pi * radius**2 * depth * 1e6

def show(label, value, unit="", digits=3):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())

show("Melting point of pure metal", T_melt, "K", 4)
show("Latent heat", latent, "eV/atom")
show("Liquid solubility at 1 atm O2", K_liq, "O/Ag")
show("Solid solubility at 1 atm O2", K_sol, "O/Ag")
show("Solid/liquid solubility ratio k", k)
show("Free-energy cost, solid minus liquid", g_sol - g_liq, "eV/O")
show("Heat of solution, liquid", h_liq, "eV/O")
show("Heat of solution, solid", h_sol, "eV/O")
show("O2 pressure in air", p_air, "atm")
show("Counted power of pressure", sieverts_power)
show("Dissolved oxygen at start", x_start, "O/Ag")
show("Liquid solubility at 1300 K / at melting point", hot_factor)
show("Freezing point lowered in air", depression(x_start), "K")
show("Freezing point lowered at 1 atm O2", depression(K_liq), "K")
show("Enrichment needed for 1 atm", enrichment)
show("Frozen fraction at bubbling, mixed liquid, no surface loss", f_open)
show("Same, equilibrated solid", f_equil)
show("Largest k for gas, equilibrated solid", k_limit)
show("O2 released as bubbles, mixed liquid, no surface loss", gas_open, "O2/Ag")
show("O2 released, equilibrated solid", gas_equil, "O2/Ag")
show("O2 released with k = 1", control[2], "O2/Ag")
show("Liquid density", density, "kg/m3")
show("Molar volume of liquid", molar_volume * 1e6, "cm3/mol")
show("Hot gas volume / liquid metal volume", volume_ratio(gas_open))
show("Metal volume in example", metal_cm3, "cm3")
show("Hot gas volume in example", metal_cm3 * volume_ratio(gas_open), "cm3")
show("Freezing shrinkage / liquid volume", shrinkage)
show("Melt depth and radius, each", depth * 1e3, "mm")
show("Skin thickness", skin * 1e3, "mm")
show("Assumed rim shear strength", rim_strength / 1e6, "MPa")
show("Skin overpressure at rim shear failure", lid_pressure / atm, "atm")
show("Total pressure at rim shear failure", P_burst, "atm")
show("Frozen fraction at rim shear failure, mixed liquid", f_burst)
show("O2 shed at once, mixed liquid", gas_burst, "O2/Ag")
show("Share of all released O2 shed at once, mixed liquid", 100 * gas_burst / gas_total, "%")
show("Sudden hot gas / metal volume, mixed liquid", volume_ratio(gas_burst))
show("Gas held in cavity before failure", 100 * stored_share, "% of total")
show("Bernoulli speed of expelled liquid", speed, "m/s")
show("Bernoulli height of expelled liquid", speed**2 / (2 * const.g), "m")
show("Rigid-shell pressure if all metal were solid", shell_p, "atm")
show("Rim stress at that pressure", shell_stress / 1e6, "MPa")
show("Freezing time", freeze_time, "s")
show("Oxygen diffusivity, liquid", D_liq, "m2/s")
show("Oxygen diffusivity, solid", D_sol, "m2/s")
show("Front speed", front_speed * 1e3, "mm/s")
show("Unstirred pile-up layer", layer * 1e6, "um")
show("Frozen thickness at 1 atm, unstirred, flat front", early_thickness * 1e6, "um")
show("Unstirred limiting O2 pressure", p_air / k**2, "atm")
show("Diffusion length in solid", np.sqrt(D_sol * freeze_time) * 1e3, "mm")
show("Skin leakage estimate", 100 * leak, "% of initial O")
show("Open stagnant escape time", escape_time, "s")
show("Gas-pocket radius", pocket * 1e6, "um")
show("Surface tension, oxygen-free silver", surface_tension, "N/m")
show("Capillary pressure", capillary, "atm")
show("Frozen fraction with capillarity", onset_mixed(P_out + capillary))
show("Weight pressure at bottom", weight, "atm")
show("Liquid solubility drift to 1 atm point", 100 * drift_liq, "%")
show("Drift of k to 1 atm point", 100 * drift_k, "%")
print("PASS")
```

It prints:

```
Melting point of pure metal: 1235 K
Latent heat: 0.12 eV/atom
Liquid solubility at 1 atm O2: 0.02 O/Ag
Solid solubility at 1 atm O2: 0.0005 O/Ag
Solid/liquid solubility ratio k: 0.025
Free-energy cost, solid minus liquid: 0.393 eV/O
Heat of solution, liquid: -0.15 eV/O
Heat of solution, solid: 0.5 eV/O
O2 pressure in air: 0.21 atm
Counted power of pressure: 0.493
Dissolved oxygen at start: 0.00917 O/Ag
Liquid solubility at 1300 K / at melting point: 0.932
Freezing point lowered in air: 9.79 K
Freezing point lowered at 1 atm O2: 21.4 K
Enrichment needed for 1 atm: 2.18
Frozen fraction at bubbling, mixed liquid, no surface loss: 0.551
Same, equilibrated solid: 0.556
Largest k for gas, equilibrated solid: 0.458
O2 released as bubbles, mixed liquid, no surface loss: 0.00438 O2/Ag
O2 released, equilibrated solid: 0.00433 O2/Ag
O2 released with k = 1: 0 O2/Ag
Liquid density: 9.3e+03 kg/m3
Molar volume of liquid: 11.6 cm3/mol
Hot gas volume / liquid metal volume: 38.3
Metal volume in example: 3.14 cm3
Hot gas volume in example: 120 cm3
Freezing shrinkage / liquid volume: 0.05
Melt depth and radius, each: 10 mm
Skin thickness: 1 mm
Assumed rim shear strength: 1 MPa
Skin overpressure at rim shear failure: 1.97 atm
Total pressure at rim shear failure: 2.97 atm
Frozen fraction at rim shear failure, mixed liquid: 0.743
O2 shed at once, mixed liquid: 0.00186 O2/Ag
Share of all released O2 shed at once, mixed liquid: 42.6 %
Sudden hot gas / metal volume, mixed liquid: 16.3
Gas held in cavity before failure: 0.29 % of total
Bernoulli speed of expelled liquid: 6.56 m/s
Bernoulli height of expelled liquid: 2.19 m
Rigid-shell pressure if all metal were solid: 193 atm
Rim stress at that pressure: 97.4 MPa
Freezing time: 10 s
Oxygen diffusivity, liquid: 1e-08 m2/s
Oxygen diffusivity, solid: 3e-09 m2/s
Front speed: 1 mm/s
Unstirred pile-up layer: 10 um
Frozen thickness at 1 atm, unstirred, flat front: 6.17 um
Unstirred limiting O2 pressure: 336 atm
Diffusion length in solid: 0.173 mm
Skin leakage estimate: 0.0207 % of initial O
Open stagnant escape time: 4.05e+03 s
Gas-pocket radius: 20 um
Surface tension, oxygen-free silver: 0.9 N/m
Capillary pressure: 0.888 atm
Frozen fraction with capillarity: 0.676
Weight pressure at bottom: 0.009 atm
Liquid solubility drift to 1 atm point: 2.51 %
Drift of k to 1 atm point: -10.2 %
PASS
```
